AIR MASS IN A CURVED ATMOSPHERE
Notes in the margin, each set beside the statement it justifies

[1] "Air mass is the slant column divided by the vertical column."

The premises are as follows. The ground is a sphere of radius R. The absorber has a number density n(h) that depends on the height h above the ground and on nothing else, with n₀ = n(0). The observer stands on the ground, the source lies beyond the absorber, and light travels in straight lines. The zenith angle z is measured at the observer, between the outward vertical and the direction towards the source. It runs from 0 to π/2, and μ = cos z is therefore never negative.

Let s be the distance from the observer along the line of sight. The air mass is

AM(z) = ∫ n ds / ∫ n dh,

where both integrals run from the ground to the top of the absorber, or to infinity if it has no top. The numerator is a column along the ray and the denominator is a column along the vertical. Their ratio has no unit, and n₀ cancels from it.

Two profiles are treated. The homogeneous shell has n = n₀ for h < H and n = 0 above. The exponential atmosphere has n = n₀ exp(−h/H). Both have the vertical column n₀H: the first because a constant is integrated over the height H, the second because ∫₀^∞ exp(−h/H) dh = H. The comparison below is thus between profiles of equal ground density and equal vertical column. The one remaining parameter is r = R/H.

Three symbols keep the results apart: S is the air mass of the shell, E is the air mass of the exponential atmosphere, and F is the closed form that stands in for E.

[2] "A detector receives the fraction exp(−τ AM)."

Take light of one wavelength, an absorption cross-section σ that is the same at all heights, and no emission or scattering into the beam. Over a path element ds the power P falls by σnP ds. Integration along the ray gives

P/P₀ = exp(−σ ∫ n ds).

Define the vertical optical depth τ = σ ∫ n dh. By the definition in note 1, σ ∫ n ds = τ AM, and the stated fraction follows. The air mass multiplies the exponent, so the transmitted fraction at angle z is the vertical fraction raised to the power AM.

[3] "The height along the ray follows from the law of cosines."

The sign of the cross term needs care. Put the origin at the centre of the sphere. The observer is at R e, where e is the unit vector along the outward vertical. A point on the ray is at R e + s k, where k is the unit vector towards the source and e·k = μ. The distance of that point from the centre is R + h. Squaring gives

(R + h)² = R² + 2Rsμ + s².

The cross term is positive because z is the angle between the outward vertical and the ray. The angle inside the triangle formed by centre, observer and point is π − z, and its cosine is −μ. The law of cosines with that interior angle gives the same equation.

Differentiating the right-hand side with respect to s gives 2(Rμ + s), which is positive for s > 0. The height therefore rises steadily along the ray, and each height is crossed once. This allows s to be replaced by h as the variable of integration.

[4] "Solve for the path length."

Written as a quadratic in s, the relation of note 3 is

s² + 2Rμ s − (2Rh + h²) = 0.

For h > 0 the product of its two roots is −(2Rh + h²), which is negative. One root is therefore positive and the other negative. The negative root is the point where the line, extended backwards through the ground, reaches the height h on the other side. The positive root is the required one:

s(h) = √(R²μ² + 2Rh + h²) − Rμ.

[5] "For the homogeneous shell the air mass is S = √(r²μ² + 2r + 1) − rμ."

Inside the shell the density is constant, so the slant column is n₀ s(H). Division by n₀H gives S = s(H)/H. Setting h = H in note 4 and dividing each length by H gives the stated formula. No approximation has entered beyond the premises of note 1.

At the zenith μ = 1, and the root is √((r + 1)²) = r + 1. Hence S = 1, as the definition demands.

At the horizon μ = 0, and S = √(2r + 1). This is Pythagoras: the ray is tangent to the ground, and its length is √((R + H)² − R²).

[6] "For a flat layer this becomes 1/cos z."

The formula of note 5 is a difference of two terms that both grow with r when μ > 0, so its limit is not visible at sight. Compare it with 1/μ directly. Since

(rμ + 1/μ)² = r²μ² + 2r + 1/μ²,

the difference can be rationalised:

1/μ − S = (rμ + 1/μ) − √(r²μ² + 2r + 1)
= (1/μ² − 1) / [rμ + 1/μ + √(r²μ² + 2r + 1)].

The numerator is tan² z, which is not negative. The denominator is larger than 2rμ. Therefore

0 ≤ 1/μ − S ≤ tan² z/(2rμ).

At any fixed z below the horizon value π/2, S tends to 1/μ as r grows without limit. The first inequality shows that the shell never exceeds the flat-layer value.

[7] "For any profile, the air mass is a mean of local secants."

Differentiating s(h) from note 4 gives

ds/dh = (R + h)/√(R²μ² + 2Rh + h²).

The expression under the root equals (R + h)² − R² sin² z, because R²μ² = R² − R² sin² z. Hence

ds/dh = 1/√(1 − sin² ζ), with sin ζ = R sin z/(R + h).

This is 1/cos ζ, where ζ is the angle between the ray and the vertical at height h. The angle ζ shrinks with height, because the local vertical turns towards the ray.

Put x = h/H and write the local secant as

w(x) = (r + x)/√(r²μ² + 2rx + x²).

For z > 0 it decreases as x increases, and at fixed x > 0 it increases with r, since sin ζ = sin z/(1 + x/r). The two air masses are

S = ∫₀¹ w(x) dx,
E = ∫₀^∞ exp(−x) w(x) dx.

At μ = 1 the secant is w = 1 and both integrals equal 1. For all z, w ≤ 1/μ because ζ ≤ z, so E also stays at or below 1/μ.

[8] "The exponential atmosphere leads to an error function."

The integral E has the square root of a full quadratic in its integrand. The error function appears after one replacement, which is best made in the height. Define

p = μs + s²/(2R).

The relation of note 3 then reads (R + h)² = R² + 2Rp. Subtracting R² and dividing by 2R gives

h + h²/(2R) = p.

This is still an identity. The approximation consists in using p in place of h in the exponential, that is, in dropping h²/(2R). The closed form is thus defined by

F = (1/H) ∫₀^∞ exp(−p/H) ds.

With t = s/H, p/H = μt + t²/(2r), and

F = ∫₀^∞ exp(−μt − t²/(2r)) dt.

The quadratic term must be kept. Without it the integral would be 1/μ, which diverges at the horizon. With it, the density at μ = 0 falls off as a Gaussian along the ray, exp(−s²/(2RH)), and the column is finite.

[9] "Completing the square gives the result."

The exponent can be written as

μt + t²/(2r) = (t + rμ)²/(2r) − rμ²/2,

as expansion of the square confirms. The last term does not depend on t and leaves the integral as the factor exp(rμ²/2). Substitute v = (t + rμ)/√(2r), so that dt = √(2r) dv. The lower limit t = 0 becomes v = μ√(r/2), and the upper limit stays at infinity. Thus

F = √(2r) exp(rμ²/2) ∫ exp(−v²) dv, from v = μ√(r/2) to ∞.

With the convention erfc(a) = (2/√π) ∫ₐ^∞ exp(−v²) dv, the remaining integral is (√π/2) erfc(μ√(r/2)). The prefactors combine as √(2r)·√π/2 = √(πr/2), and

F = √(πr/2) exp(r cos² z/2) erfc(√(r/2) cos z).

Let a = μ√(r/2). Multiplying F by μ gives

μF = √π a exp(a²) erfc(a).

The ratio of F to the flat-layer value 1/μ therefore depends on the single number a, and not on r and z separately.

[10] "The closed form replaces the integral E with a relative error of at most 1/r."

The lower bound comes from note 8. For s > 0, h is smaller than p, so exp(−h/H) is larger than exp(−p/H) all along the ray. Hence F < E.

For the upper bound, change the variable in F from s to p. Solving the definition of p for the positive s gives s = √(R²μ² + 2Rp) − Rμ, and so ds = R dp/√(R²μ² + 2Rp). With x = p/H,

F = ∫₀^∞ exp(−x) g(x) dx, where g(x) = r/√(r²μ² + 2rx).

Now compare w with g. The denominator of w contains the additional term x² under the root, and its numerator is r(1 + x/r). Therefore w(x) ≤ (1 + x/r) g(x), and

E ≤ F + (1/r) ∫₀^∞ x exp(−x) g(x) dx.

The last integral is no larger than F, for the following reason. The function g decreases, so (x − 1)(g(x) − g(1)) ≤ 0 for all x > 0. Multiply by exp(−x) and integrate. The part with the constant g(1) vanishes because ∫₀^∞ (x − 1) exp(−x) dx = 1 − 1 = 0. What is left is

∫₀^∞ x exp(−x) g dx ≤ ∫₀^∞ exp(−x) g dx = F.

The two bounds together are

F < E ≤ (1 + 1/r) F.

They hold from the zenith to the horizon. At μ = 0 the function g has an inverse-square-root singularity at x = 0, which is integrable, so the argument stands there too.

[11] "At small z the closed form also tends to 1/cos z."

The condition for this limit involves r as well as z. For y ≥ 0, 1 − y ≤ exp(−y) ≤ 1. Apply this with y = t²/(2r) to the integral for F in note 8. For μ > 0,

∫₀^∞ exp(−μt) dt = 1/μ,
∫₀^∞ exp(−μt) t²/(2r) dt = 1/(rμ³),

and therefore

1/μ − 1/(rμ³) ≤ F ≤ 1/μ.

The relative shortfall from 1/μ is at most 1/(rμ²). The flat-layer law is thus approached when r cos² z is large compared with 1. Letting z go to zero at fixed r is not enough to make F equal to 1: at the zenith F lies below 1 by at most 1/r, while E equals 1 there. The shortfall at the zenith belongs to the replacement of h by p, and it respects the bounds of note 10.

[12] "The shell gives the larger air mass."

Subtract the two integrals of note 7:

S − E = ∫₀^∞ [θ(x) − exp(−x)] w(x) dx,

where θ = 1 for x < 1 and θ = 0 for x > 1. The bracket is positive below x = 1 and negative above it, and its integral over all x is 1 − 1 = 0. For z > 0 the secant w decreases. Below x = 1 the positive part is thus multiplied by values above w(1), and above x = 1 the negative part is multiplied by values below w(1). Replacing w by w(1) throughout would give zero, so the true difference is positive.

In words, the exponential atmosphere moves part of the shell's absorber from below H to above H, where the ray is steeper and each unit of height costs less path. With notes 6 and 10, the complete ordering for 0 < z < π/2 is

F < E < S < 1/cos z.

[13] "At the horizon both air masses are finite."

Setting μ = 0, and using erfc(0) = 1, gives

S = √(2r + 1),
F = √(πr/2).

The integral E is finite as well, since note 10 confines it between F and (1 + 1/r)F. The ratio F/S tends to √π/2 as r grows without limit, so the two profiles do not converge to a common horizon value, although both converge to 1/μ at any fixed smaller angle.

The horizon value is set by R/H and is no fixed number. At fixed R, an absorber with a quarter of the scale height has twice the horizon value of F.

[14] "Each absorber has its own air mass."

Note 7 showed that w increases with r at fixed x > 0 and z > 0. Hence E increases with r: at a given R and z, the absorber with the smaller scale height has the larger air mass. If two exponential absorbers with vertical optical depths τ₁ and τ₂ share the ray, their exponents add, and the transmitted fraction is exp(−τ₁E₁ − τ₂E₂). When their scale heights differ, E₁ and E₂ differ at every z between 0 and π/2.

[15] Illustration: water vapour above a photodetector

Consider a model planet of assumed radius R = 6400 km with water vapour of assumed scale height H = 2 km. A photodetector points at the Sun, treated as a point source, at zenith angle z = 88°. It responds to one wavelength, at which water vapour is the sole absorber and has an assumed vertical optical depth τ = 0.05. Its photocurrent is taken as proportional to the power received. The premises of notes 1 and 2 apply.

The parameters of the formulas are

r = R/H = 3200,
μ = cos z = 0.03490,
a = μ√(r/2) = 1.396.

The air masses are

flat layer, 1/μ: 28.65
homogeneous shell, S: 25.70
closed form, F: 24.07

They stand in the order proved in note 12. Numerical integration of E gives 24.0735. The bounds of note 10 are F = 24.0677 and (1 + 1/r)F = 24.0752, and E lies between them. The permitted relative error of F is 0.031 %.

The slant column of vapour equals that of a uniform path of length F H = 48.1 km at ground density. The transmitted fractions are

flat layer, exp(−τ/μ): 0.239
curved exponential atmosphere, exp(−τF): 0.300

For this model, the curved atmosphere gives a photocurrent 1.26 times the flat-layer prediction. At the horizon the flat-layer air mass diverges, whereas the same r gives S = 80.0 and F = 70.9.